# How does a twin wall in a 2-4-6 potential split into two interfaces?

**Question.** I am modelling twins in a perovskite-type memory oxide at 300 K. The two twins have order parameters $+Q_0$ and $-Q_0$, and the energy density is

$$\frac g2 Q'^2+\frac a2Q^2-\frac b4Q^4+\frac c6Q^6 .$$

How do I obtain the wall profile in closed form? In what sense does the wall split in two near the first-order transition, and how far apart are the two parts? How does the result reduce to the tanh wall of a 2-4 potential?

---

## Answer

With $s=2Q_0^2-3b/(2c)$, the profile for $s>0$ is

$$Q(x)=\frac{Q_0\sinh(x/w)}{\sqrt{A+\sinh^2(x/w)}},\qquad A=1+\frac{Q_0^2}{s},\qquad \frac1w=Q_0\sqrt{\frac{c\,(Q_0^2+s)}{3g}} .$$

As $s\to0^+$ it becomes two interfaces a distance $2w\ln(2\sqrt A)$ apart, with untransformed material, $Q\approx0$, between them. The derivation follows.

### 1. Premises, and where the twin's shear went

The wall is a plane with normal $x$, and all fields depend on $x$ alone. The temperature is fixed, the crystal carries no external load, and its two ends are free to shear. The order parameter $Q$ is a dimensionless scalar. The coefficients satisfy $g>0$ and $c>0$, and until section 8 also $b>0$.

A twin differs from its partner by a shear. Let $u_y(x)$ be the displacement parallel to the wall and $e=du_y/dx$ the engineering shear strain. I take a bilinear coupling $\lambda Qe$ and an elastic energy $Ce^2/2$ with $C>0$, and no coupling to other strains. Completing the square gives

$$\lambda Qe+\frac C2e^2=\frac C2\left(e+\frac{\lambda Q}{C}\right)^2-\frac{\lambda^2}{2C}Q^2 .$$

Every function $e(x)$ can be realised, because $u_y=\int e\,dx$ and the ends are free. The energy is therefore lowest when the square vanishes at each point:

$$e(x)=-\frac{\lambda}{C}\,Q(x).$$

The shear stress $\lambda Q+Ce$ is then zero throughout the wall, and the twins $\pm Q_0$ have opposite shears. What remains of the coupling is a shift of the quadratic coefficient. If $a_{\rm b}$ is its value at zero strain, then

$$a=a_{\rm b}-\frac{\lambda^2}{C}$$

is the coefficient in the potential of the question,

$$f(Q)=\frac a2Q^2-\frac b4Q^4+\frac c6Q^6 .$$

### 2. The uniform twins and the factorised potential

A uniform state with $Q\neq0$ is stationary when $f'(Q)/Q=0$, that is,

$$a-bQ^2+cQ^4=0 .$$

The larger root for $Q^2$ is

$$Q_0^2=\frac{b+\sqrt{b^2-4ac}}{2c}.$$

Now measure the energy from the twin state, $\Delta f(Q)=f(Q)-f(Q_0)$. This is a cubic polynomial in $Q^2$. It vanishes at $Q^2=Q_0^2$, and so does its derivative with respect to $Q^2$, because the twin is stationary. Hence $Q_0^2$ is a double root, and for some constant $s$

$$\Delta f=\frac c6\,(Q^2-Q_0^2)^2\,(Q^2+s).$$

Expanding the right side gives $\frac c6(s-2Q_0^2)$ as the coefficient of $Q^4$. It must equal $-b/4$, so

$$s=2Q_0^2-\frac{3b}{2c}.$$

The coefficient of $Q^2$ gives $\frac c6(Q_0^4-2Q_0^2s)=\frac a2$, or

$$a=\frac c3\,Q_0^2\,(Q_0^2-2s).$$

The parameter $s$ has a direct meaning. At $Q=0$,

$$\Delta f(0)=\frac c6\,Q_0^4\,s ,$$

so $s$ measures how much higher the untransformed state lies than the twins. For $s>0$, $\Delta f$ is positive except at $Q=\pm Q_0$, and the twins are the states of lowest energy. At $s=0$ the states $0$ and $\pm Q_0$ have equal energy: this is first-order coexistence.

In terms of $a$, inserting $Q_0^2$ into $s$ gives

$$s=\frac{1}{c}\left(\sqrt{b^2-4ac}-\frac b2\right),$$

and therefore

$$s>0\quad\Longleftrightarrow\quad a<a_c=\frac{3b^2}{16c}.$$

From here on $s>0$.

### 3. From the energy to a first-order equation

The wall energy per area is the excess over a uniform twin,

$$\gamma=\int_{-\infty}^{\infty}\left[\frac g2Q'^2+\Delta f(Q)\right]dx,\qquad Q(\pm\infty)=\pm Q_0 .$$

Complete the square once more:

$$\frac g2Q'^2+\Delta f=\frac12\left(\sqrt g\,Q'-\sqrt{2\Delta f}\right)^2+\sqrt{2g\,\Delta f}\;Q' .$$

The last term is a total derivative. Its integral depends on the end values of $Q$ and not on the path between them. So every profile with these end values obeys

$$\gamma\ \ge\ \int_{-Q_0}^{Q_0}\sqrt{2g\,\Delta f(Q)}\;dQ ,$$

with equality when the squared bracket vanishes, which means

$$Q'=\sqrt{\frac{2\Delta f}{g}}=\sqrt{\frac{c}{3g}}\;(Q_0^2-Q^2)\sqrt{Q^2+s}\qquad(|Q|<Q_0).$$

A solution of this equation that joins the two twins is a wall of least energy. The choice $Q(0)=0$ places its centre at the origin.

### 4. Integrating it

Separating the variables gives

$$\sqrt{\frac{c}{3g}}\;x=\int_0^{Q}\frac{dP}{(Q_0^2-P^2)\sqrt{P^2+s}} .$$

Substitute $t=P/\sqrt{P^2+s}$. Then

$$P^2+s=\frac{s}{1-t^2},\qquad \frac{dP}{\sqrt{P^2+s}}=\frac{dt}{1-t^2},\qquad Q_0^2-P^2=\frac{Q_0^2-(Q_0^2+s)t^2}{1-t^2}.$$

The factors $1-t^2$ cancel, and the integrand becomes

$$\frac{dt}{Q_0^2-(Q_0^2+s)\,t^2}.$$

This is an elementary inverse hyperbolic tangent:

$$\sqrt{\frac{c}{3g}}\;x=\frac{1}{Q_0\sqrt{Q_0^2+s}}\;\operatorname{artanh}\left(\frac{\sqrt{Q_0^2+s}}{Q_0}\,\frac{Q}{\sqrt{Q^2+s}}\right).$$

The prefactor defines the length $w$:

$$\frac1w=Q_0\sqrt{\frac{c\,(Q_0^2+s)}{3g}} .$$

Taking the hyperbolic tangent of both sides and squaring,

$$\tanh^2\frac xw=\frac{(Q_0^2+s)\,Q^2}{Q_0^2\,(Q^2+s)} .$$

Solve for $Q^2$, then multiply numerator and denominator by $\cosh^2(x/w)$:

$$Q^2=\frac{Q_0^2\,s\,\sinh^2(x/w)}{(Q_0^2+s)\cosh^2(x/w)-Q_0^2\sinh^2(x/w)} .$$

With $\cosh^2=1+\sinh^2$ the denominator is $Q_0^2+s+s\sinh^2(x/w)$. Dividing by $s$ and taking the root with the sign of $x$ yields

$$\boxed{\,Q(x)=\frac{Q_0\sinh(x/w)}{\sqrt{A+\sinh^2(x/w)}},\qquad A=1+\frac{Q_0^2}{s}\,}$$

The function rises monotonically from $-Q_0$ to $Q_0$, as the boundary conditions require. By section 1, the shear strain follows the same profile with the factor $-\lambda/C$.

### 5. When one steep region becomes two

Differentiating $gQ'^2/2=\Delta f$ and dividing by $Q'$ gives

$$gQ''=f'(Q)=cQ\,(Q^2-Q_0^2)(Q^2-Q_1^2),\qquad Q_1^2=\frac{a}{cQ_0^2}=\frac{Q_0^2-2s}{3}.$$

Here $Q_1^2$ is the second root of the quadratic in section 2, since the product of the roots is $a/c$. There are two cases.

- **$a\le0$, or $A\le3$.** For $0<Q<Q_0$ the right side is negative. The slope falls on moving away from the centre, so the wall has one steepest point, at $x=0$.
- **$a>0$, or $A>3$.** For $0<Q<Q_1$ the right side is positive, and for $Q_1<Q<Q_0$ it is negative. The slope first grows and then falls, so there are two steepest points, at $Q=\pm Q_1$.

The equivalence of the conditions on $a$ and $A$ follows from $a\propto Q_0^2-2s=s(A-3)$ with a positive factor. The single steep region thus divides as soon as $Q=0$ becomes a local minimum of $f$.

To locate the two points, invert the profile:

$$\sinh^2\frac xw=\frac{A\,Q^2}{Q_0^2-Q^2}.$$

Putting $Q^2=Q_1^2$ gives $\sinh^2(x/w)=(A-3)/2$, so the steepest points are separated by

$$2w\,\operatorname{arsinh}\sqrt{\frac{A-3}{2}} .$$

### 6. The limit of two separate interfaces

Let $a\to a_c$ from below at fixed $b$, $c$ and $g$. Then

$$s\to0^+,\qquad Q_0^2\to\frac{3b}{4c},\qquad A\to\infty,\qquad w\to w_0=\frac{1}{Q_0^2}\sqrt{\frac{3g}{c}} .$$

So $w$ stays finite while $A$ diverges.

A distance between interfaces needs a convention for their positions. I place each one where $Q^2=Q_0^2/2$. The inverted profile then gives $\sinh^2(x/w)=A$, so the separation is

$$\ell=2w\,\operatorname{arsinh}\sqrt A=2w\ln\left(\sqrt A+\sqrt{A+1}\right).$$

Extracting $2\sqrt A$ from the logarithm,

$$\ell=2w\ln(2\sqrt A)+2w\ln\frac{1+\sqrt{1+1/A}}{2} .$$

The second term tends to zero, and hence

$$\boxed{\;\ell-2w\ln(2\sqrt A)\to0\qquad(s\to0^+)\;}$$

To see that there really are two interfaces, look at the profile near the right-hand one. Put $x/w=\ln(2\sqrt A)+\eta$ with $\eta$ fixed. Then

$$\frac{\sinh^2(x/w)}{A}=e^{2\eta}-\frac{A^{-1}}{2}+\frac{e^{-2\eta}A^{-2}}{16}\ \to\ e^{2\eta},$$

and the profile tends to

$$Q\to\frac{Q_0}{\sqrt{1+e^{-2\eta}}} .$$

This is a front from $Q=0$ to $Q=Q_0$. It solves the first-order equation of section 3 at $s=0$, which reads $dQ/d\eta=Q(Q_0^2-Q^2)/Q_0^2$. Since $Q(x)$ is odd, the mirror-image front sits on the left.

The region between them is untransformed. At $x=\theta w\ln(2\sqrt A)$ with a fixed $\theta$ between 0 and 1,

$$\frac{\sinh^2(x/w)}{A}<\left(\frac{e^{x/w}}{2\sqrt A}\right)^2=(2\sqrt A)^{2\theta-2}\to0,$$

so $Q\to0$ there.

A different marker shifts the distance by a constant. For the steepest points of section 5, $\sinh^2(x/w)\approx A/2$, and their separation tends to $w\ln A+w\ln2$, which is smaller by $w\ln2$. The growth with $\ln A$ is the same.

The distance can also be written with the control parameter $a$. Set $a=a_c-\delta$. Then $b^2-4ac=b^2/4+4c\delta$, and expanding the root in the formula for $s$ to first order in $\delta$ gives

$$s\simeq\frac{4\delta}{b},\qquad A\simeq\frac{Q_0^2}{s}\simeq\frac{3b^2}{16c\,\delta}=\frac{a_c}{a_c-a} .$$

The separation therefore diverges logarithmically:

$$\ell\simeq w_0\ln\frac{4a_c}{a_c-a}.$$

### 7. The energy confirms the splitting

The least energy found in section 3 is

$$\gamma=2\sqrt{\frac{gc}{3}}\int_0^{Q_0}(Q_0^2-Q^2)\sqrt{Q^2+s}\;dQ .$$

An antiderivative of the integrand, as differentiation confirms, is

$$\frac18\left[Q\sqrt{Q^2+s}\,(4Q_0^2-2Q^2-s)+s(4Q_0^2+s)\operatorname{arsinh}\frac{Q}{\sqrt s}\right].$$

It vanishes at $Q=0$, so the upper limit gives

$$\gamma=\frac14\sqrt{\frac{gc}{3}}\left[Q_0\sqrt{Q_0^2+s}\,(2Q_0^2-s)+s(4Q_0^2+s)\operatorname{arsinh}\frac{Q_0}{\sqrt s}\right].$$

As $s\to0^+$, the term with $\operatorname{arsinh}$ vanishes, because $s\ln s\to0$. What is left is

$$\gamma\to\frac12\sqrt{\frac{gc}{3}}\;Q_0^4 .$$

Compare this with one front between $0$ and $Q_0$ at coexistence. Its energy is

$$\sqrt{\frac{gc}{3}}\int_0^{Q_0}(Q_0^2-Q^2)\,Q\,dQ=\frac14\sqrt{\frac{gc}{3}}\;Q_0^4 ,$$

which is half as large. In the limit, the twin wall costs as much as two separate interfaces.

### 8. The 2-4 potential and the tanh wall

Now take the potential with a positive quartic term,

$$f(Q)=\frac a2Q^2+\frac B4Q^4,\qquad a<0,\quad B>0 .$$

It follows from the earlier potential by setting $b=-B$ and letting $c\to0^+$. The steps of sections 2 to 4 that lead to the profile used $c>0$, $g>0$ and $s>0$, so the profile formula still applies. In this limit

$$Q_0^2=\frac{-B+\sqrt{B^2+4|a|c}}{2c}\to\frac{|a|}{B},\qquad s=2Q_0^2+\frac{3B}{2c}\to\infty,\qquad c\,(Q_0^2+s)\to\frac{3B}{2}.$$

Hence $A\to1$, and $\sqrt{1+\sinh^2(x/w)}=\cosh(x/w)$. The profile becomes

$$Q=Q_0\tanh\frac xw,\qquad \frac1w=Q_0\sqrt{\frac{B}{2g}}=\sqrt{\frac{|a|}{2g}},\qquad w=\sqrt{\frac{2g}{|a|}} .$$

For the energy, $\Delta f=\frac B4(Q_0^2-Q^2)^2$, and the integral of section 3 is

$$\gamma=\sqrt{\frac{gB}{2}}\int_{-Q_0}^{Q_0}(Q_0^2-Q^2)\,dQ=\frac43\sqrt{\frac{gB}{2}}\;Q_0^3=\frac{2\sqrt2}{3}\,\frac{g^{1/2}|a|^{3/2}}{B}.$$

This wall does not split: $A=1$ lies in the first case of section 5.

### 9. Numerical illustration: a model memory oxide at room temperature

Take a model perovskite-type memory oxide at 300 K, unloaded and free to shear as in section 1. All its coefficients at this temperature are assumed:

| Assumed coefficient | Value |
|---|---|
| $a_{\rm b}$ | 1.08 × 10⁸ J/m³ |
| $b$ | 4 × 10⁸ J/m³ |
| $c$ | 3 × 10⁸ J/m³ |
| $g$ | 10⁻¹⁰ J/m |
| $\lambda$ | 1 GPa |
| $C$ | 100 GPa |

**Potential.** The strain lowers the quadratic coefficient to $a=$ 9.80 × 10⁷ J/m³. Coexistence lies at $a_c=$ 1.00 × 10⁸ J/m³, so the twins are stable and close to the transition. The formulas of section 2 give $Q_0=$ 1.005 and $s=$ 0.0197. Each twin has a spontaneous shear of magnitude $\lambda Q_0/C=$ 1.00 percent, and the untransformed state lies 1.00 × 10⁶ J/m³ higher.

**Profile.** The two parameters of the wall are $A=$ 52.2 and $w=$ 0.981 nm. Since $A>3$, the wall has two steepest points, which are 4.52 nm apart.

**Splitting.** The points with $Q^2=Q_0^2/2$ are separated by

- $2w\operatorname{arsinh}\sqrt A=$ 5.248 nm from the full profile,
- $2w\ln(2\sqrt A)=$ 5.239 nm from the limiting formula.

**Energy.** The wall energy from section 7 is $\gamma=$ 0.0563 J/m².

In this model, the twin wall at 300 K is thus a pair of interfaces about 5.2 nm apart.